# Anisotropic Exchange in Mean Field: Anisotropy as Magnetization Squared: test program

```python
"""
Result under test: for classical unit spins with anisotropic exchange
  H = -1/2 sum_ij [Jperp_ij s_i.s_j + dJ_ij s_iz s_jz],
mean field gives the uniaxial anisotropy K = (dJ/2) m^2 at fixed length m,
while a weak single-ion term -D s_z^2 gives K = D <P2>, which goes as m^3 at
low temperature and as (3/5) m^2 near the Curie temperature.
Symbols: m = |<s>|, Jperp and dJ = couplings summed over neighbours,
Jz = Jperp + dJ, x = molecular field energy / kT, K = energy per spin in
f = const + K sin^2(theta), theta = angle between magnetization and z.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, root
from scipy.special import ive

# ---------- quadrature on the unit sphere (weights sum to one) ----------
nodes_u, weights_u = np.polynomial.legendre.leggauss(40)
N_PHI = 64
phi = 2 * np.pi * (np.arange(N_PHI) + 0.5) / N_PHI
U, PHI = np.meshgrid(nodes_u, phi, indexing="ij")
SIN = np.sqrt(1 - U**2)
S = np.stack([SIN * np.cos(PHI), SIN * np.sin(PHI), U], -1).reshape(-1, 3)
W_SPHERE = np.repeat(weights_u / 2, N_PHI) / N_PHI


def distribution(exponent):
    """Normalized node probabilities and ln Z for weight exp(exponent)."""
    top = exponent.max()
    p = W_SPHERE * np.exp(exponent - top)
    z = p.sum()
    return p / z, np.log(z) + top


def langevin(x):
    if x < 1e-2:
        return x / 3 - x**3 / 45
    return 1 / np.tanh(x) - 1 / x


def spontaneous_m(kT, J):
    """Solution of m = L(J m / kT)."""
    if 1 / 3 - kT / J < 1e-9:
        return 0.0
    x = brentq(lambda y: langevin(y) / y - kT / J, 1e-4, J / kT, xtol=1e-13)
    return langevin(x)


def single_ion_ratio(x):
    return 1 - 3 * langevin(x) / x


def x_from_m(m):
    return brentq(lambda y: langevin(y) - m, 1e-6, 1e4)


# ---------- test 1: pair energy and entropy at fixed magnetization ----------
JP, JZ, KT = 1.0, 1.3, 0.2
DJ = JZ - JP
J_TENSOR = np.diag([JP, JP, JZ])
PAIR = S @ J_TENSOR @ S.T


def constrained_free_energy(m, theta):
    target = m * np.array([np.sin(theta), 0, np.cos(theta)])
    guess = target / m * x_from_m(m) * 0.9
    sol = root(lambda lam: distribution(S @ lam)[0] @ S - target, guess,
               tol=1e-12)
    p, _ = distribution(S @ sol.x)
    assert np.abs(p @ S - target).max() < 1e-9
    entropy = -np.sum(p * np.log(p / W_SPHERE))
    return -0.5 * p @ PAIR @ p - KT * entropy


for m_test in (0.4, 0.8):
    f_easy = constrained_free_energy(m_test, 0.0)
    for angle in (0.6, 1.2):
        k_num = (constrained_free_energy(m_test, angle) - f_easy)
        k_num /= np.sin(angle)**2
        assert abs(k_num - 0.5 * DJ * m_test**2) < 1e-7


def two_ion_k(m):
    return (constrained_free_energy(m, np.pi / 2)
            - constrained_free_energy(m, 0.0))


slope_two = np.log(two_ion_k(0.96) / two_ion_k(0.95)) / np.log(0.96 / 0.95)
assert abs(slope_two - 2) < 1e-4


# ---------- test 2: torque and hard-axis curve from iteration ----------
def solve_in_field(h, start):
    m = np.array(start, float)
    for _ in range(3000):
        new = distribution(S @ (J_TENSOR @ m + h) / KT)[0] @ S
        if np.abs(new - m).max() < 1e-13:
            break
        m = new
    return new


h_tilt = 0.2 * np.array([np.sin(1.0), 0, np.cos(1.0)])
m_vec = solve_in_field(h_tilt, [0.3, 0, 0.6])
length, theta_m = np.linalg.norm(m_vec), np.arctan2(m_vec[0], m_vec[2])
torque = m_vec[2] * h_tilt[0] - m_vec[0] * h_tilt[2]
assert abs(torque - 0.5 * DJ * length**2 * np.sin(2 * theta_m)) < 1e-8

m_easy = spontaneous_m(KT, JZ)
for fraction in (0.3, 0.7):
    h_hard = fraction * DJ * m_easy
    m_vec = solve_in_field(np.array([h_hard, 0, 0]), [0.2, 0, 0.6])
    assert abs(np.linalg.norm(m_vec) - m_easy) < 1e-7
    assert abs(m_vec[0] - h_hard / DJ) < 1e-7
m_vec = solve_in_field(np.array([1.3 * DJ * m_easy, 0, 0]), [0.2, 0, 0.6])
assert abs(m_vec[2]) < 1e-6


# ---------- test 3: free-energy difference with relaxed length ----------
def equilibrium_free_energy(kT, J):
    m = spontaneous_m(kT, J)
    ln_z = np.log(np.sum(weights_u * np.exp(J * m / kT * nodes_u)) / 2)
    return 0.5 * J * m**2 - kT * ln_z


def relaxed_k(kT, j_hard, j_easy):
    return (equilibrium_free_energy(kT, j_hard)
            - equilibrium_free_energy(kT, j_easy))


for kT_test in (0.15, 0.30, 0.38):
    lower = max(JP, 3 * kT_test)
    area = quad(lambda J: 0.5 * spontaneous_m(kT_test, J)**2, lower, JZ)[0]
    assert abs(relaxed_k(kT_test, JP, JZ) - area) < 1e-7


# ---------- test 4: single-ion anisotropy from constrained free energy ------
def single_ion_k(m, d):
    """Free energy (hard minus easy) over kT; d = D/kT."""
    values = []
    for axis in (0, 2):
        def gap(lam):
            return distribution(lam * S[:, axis]
                                + d * S[:, 2]**2)[0] @ S[:, axis] - m
        lam = brentq(gap, 1e-8, 60, xtol=1e-13)
        ln_z = distribution(lam * S[:, axis] + d * S[:, 2]**2)[1]
        values.append(lam * m - ln_z)
    return values[0] - values[1]


def single_ion_numeric(m, d=1e-3):
    return (single_ion_k(m, d) - single_ion_k(m, -d)) / (2 * d)


for m_test in (0.1, 0.5, 0.9):
    assert abs(single_ion_numeric(m_test)
               - single_ion_ratio(x_from_m(m_test))) < 1e-5
for m_test in (0.90, 0.95):
    assert abs(single_ion_numeric(m_test)
               - m_test**3 - (1 - m_test)**3) < 1e-5
slope_ion_low = (np.log(single_ion_numeric(0.96) / single_ion_numeric(0.95))
                 / np.log(0.96 / 0.95))
slope_ion_high = (np.log(single_ion_numeric(0.11) / single_ion_numeric(0.10))
                  / np.log(0.11 / 0.10))
prefactor_high = single_ion_numeric(0.05) / 0.05**2
assert abs(slope_ion_low - 3) < 0.02
assert abs(slope_ion_high - 2) < 0.02
assert abs(prefactor_high - 0.6) < 0.003


# ---------- test 5: neighbour correlations beyond mean field ----------
def gamma_6(cx, cy, cz):
    return (cx + cy + cz) / 3


def gamma_26(cx, cy, cz):
    return ((1 + 2 * cx) * (1 + 2 * cy) * (1 + 2 * cz) - 1) / 26


def zone_mean(gamma, n):
    c = np.cos(np.pi * (np.arange(n) + 0.5) / n)
    g = gamma(c[:, None, None], c[None, :, None], c[None, None, :])
    return np.mean(1 / (1 - g))


def zone_limit(gamma):
    """Removes the leading 1/n error of the midpoint grid."""
    return 2 * zone_mean(gamma, 80) - zone_mean(gamma, 40)


w6, w26 = zone_limit(gamma_6), zone_limit(gamma_26)
w6_bessel = quad(lambda t: ive(0, t / 3)**3, 0, np.inf, limit=200)[0]
assert abs(w6 - w6_bessel) < 1e-3
power_6, power_26 = 3 - 1 / w6, 3 - 1 / w26
assert 2 < power_26 < power_6 < 3


def finite_lattice_power(L):
    """Harmonic exponent for a periodic L^3 lattice, uniform mode left out."""
    c = np.cos(2 * np.pi * np.arange(L) / L)
    g = gamma_6(c[:, None, None], c[None, :, None], c[None, None, :])
    g = g.ravel()[1:]
    return 2 + np.sum(g / (1 - g)) / np.sum(1 / (1 - g))


def monte_carlo(kT, L, sweeps, burn, rng):
    """Heat bath, nearest-neighbour J = 1; returns m and K(T)/K(0)."""
    s = np.zeros((3, L, L, L))
    s[2] = 1
    parity = np.indices((L, L, L)).sum(0) % 2
    m_sum = k_sum = count = 0
    for sweep in range(sweeps):
        for color in (0, 1):
            h = sum(np.roll(s, d, a) for a in (1, 2, 3) for d in (1, -1))
            size = np.sqrt((h * h).sum(0))
            n = h / size
            x = size / kT
            r = rng.random((L, L, L))
            c = 1 + np.log(r + (1 - r) * np.exp(-2 * x)) / x
            sn = np.sqrt(np.maximum(0, 1 - c * c))
            angle = 2 * np.pi * rng.random((L, L, L))
            q = np.sqrt(n[1]**2 + n[2]**2)
            e1 = np.stack([0 * q, n[2] / q, -n[1] / q])
            e2 = np.stack([n[1] * e1[2] - n[2] * e1[1],
                           -n[0] * e1[2], n[0] * e1[1]])
            new = c * n + sn * (np.cos(angle) * e1 + np.sin(angle) * e2)
            s = np.where(parity == color, new, s)
        if sweep >= burn and sweep % 2 == 0:
            total = s.mean((1, 2, 3))
            m = np.linalg.norm(total)
            along = np.tensordot(total / m, s, 1)
            par = np.mean([np.mean(along * np.roll(along, 1, a))
                           for a in range(3)])
            dot = np.mean([np.mean((s * np.roll(s, 1, a + 1)).sum(0))
                           for a in range(3)])
            m_sum += m
            k_sum += par - (dot - par) / 2
            count += 1
    return m_sum / count, k_sum / count


rng = np.random.default_rng(7)
L_MC = 8
m_cold, k_cold = monte_carlo(0.1, L_MC, 4000, 400, rng)
m_warm, k_warm = monte_carlo(0.6, L_MC, 4000, 400, rng)
power_cold = np.log(k_cold) / np.log(m_cold)
power_warm = np.log(k_warm) / np.log(m_warm)
power_harmonic = finite_lattice_power(L_MC)
# tolerance: anharmonic terms of relative order 1-m plus sampling noise
assert abs(power_cold - power_harmonic) < 0.04
assert 2 < power_warm < 3

# ---------- worked example: rough values in the regime of L1_0 FePt ----------
T_C = 750.0          # K
K_ZERO = 7.0e6       # J/m^3
M_ZERO = 1.1e6       # A/m
A_CELL, C_CELL = 0.385e-9, 0.371e-9   # m, cell with two Fe atoms
MEV = 1e-3 * const.e
K_B = const.k / MEV
volume = A_CELL**2 * C_CELL / 2
moment = M_ZERO * volume / const.physical_constants["Bohr magneton"][0]
k_atom = K_ZERO * volume / MEV
j_easy = 3 * K_B * T_C
dj = 2 * k_atom
j_hard = j_easy - dj
field_zero = 2 * K_ZERO / M_ZERO

print(f"Tc = {T_C:.0f} K, K(0) = {K_ZERO/1e6:.1f} MJ/m3")
print(f"Ms(0) = {M_ZERO/1e6:.2f} MA/m")
print(f"cell a = {A_CELL*1e9:.3f} nm, c = {C_CELL*1e9:.3f} nm")
print(f"volume per Fe = {volume*1e27:.5f} nm3")
print(f"moment per Fe site = {moment:.2f} Bohr magnetons")
print(f"K(0) per Fe = {k_atom:.3f} meV")
print(f"Jz = {j_easy:.1f} meV, dJ = {dj:.3f} meV")
print(f"dJ/Jz = {100*dj/j_easy:.2f} percent")
print(f"hard-direction ordering temperature = {j_hard/3/K_B:.1f} K")
print(f"anisotropy field at T=0: {field_zero:.2f} T")
print("K in MJ/m3, field in T, ratio = relaxed K / fixed-length K")
results = {}
for T in (300.0, 500.0, 700.0, 740.0):
    m = spontaneous_m(K_B * T, j_easy)
    x = j_easy * m / (K_B * T)
    k_two, k_ion = K_ZERO * m**2, K_ZERO * single_ion_ratio(x)
    ratio = relaxed_k(K_B * T, j_hard, j_easy) / (0.5 * dj * m**2)
    results[T] = (m, x, k_two, k_ion)
    print(f"T={T:.0f} K: x={x:.3f}, m={m:.4f}, m^3={m**3:.4f}")
    print(f"  K two-ion={k_two/1e6:.3f}, single-ion={k_ion/1e6:.3f}")
    print(f"  field two-ion={2*k_two/(M_ZERO*m):.2f},"
          f" single-ion={2*k_ion/(M_ZERO*m):.2f}")
    print(f"  ratio={ratio:.3f}")


def brillouin(spin, y):
    a, b = (2 * spin + 1) / (2 * spin), 1 / (2 * spin)
    return a / np.tanh(a * y) - b / np.tanh(b * y)


m300, x300, k300, ion300 = results[300.0]
SPIN = 1.5
m_quantum = brentq(lambda m: brillouin(SPIN, 3 * SPIN / (SPIN + 1) * m
                                       * T_C / 300.0) - m, 0.1, 1.0)
SHARE = 0.1
k_mixed = (1 - SHARE) * k300 + SHARE * ion300
demag = 0.5 * const.mu_0 * (M_ZERO * m300)**2

print("Exponents d ln K / d ln m from free energies:")
print(f"  two-ion, m near 0.95: {slope_two:.3f}")
print(f"  single-ion, m near 0.95: {slope_ion_low:.3f}")
print(f"  single-ion, m near 0.10: {slope_ion_high:.3f}")
print(f"  single-ion K/(K0 m^2) at m=0.05: {prefactor_high:.4f}")
print("Neighbour correlations, simple cubic lattice, vanishing anisotropy:")
print(f"  W, 6 neighbours = {w6:.4f}; 26 neighbours = {w26:.4f}")
print(f"  low-T exponent, 6 neighbours = {power_6:.3f}")
print(f"  low-T exponent, 26 neighbours = {power_26:.3f}")
print(f"  harmonic exponent, {L_MC}^3 sites = {power_harmonic:.3f}")
print(f"  Monte Carlo kT=0.1J: m={m_cold:.4f}, K/K0={k_cold:.4f}")
print(f"    ln(K/K0)/ln m = {power_cold:.3f}")
print(f"  Monte Carlo kT=0.6J: m={m_warm:.4f}, K/K0={k_warm:.4f}")
print(f"    ln(K/K0)/ln m = {power_warm:.3f}")
print("Neglected effects at 300 K, K in MJ/m3:")
print(f"  K0 m^p, p of 6 neighbours: {K_ZERO*m300**power_6/1e6:.3f}")
print(f"  K0 m^p, p of 26 neighbours: {K_ZERO*m300**power_26/1e6:.3f}")
print(f"  quantum spin {SPIN}: m={m_quantum:.4f},"
      f" K0 m^2={K_ZERO*m_quantum**2/1e6:.3f}")
print(f"  single-ion share {SHARE:.1f}: K={k_mixed/1e6:.3f}")
print(f"  film demagnetizing energy: {demag/1e6:.3f}")
print("all assertions hold")
```

Running it gives:

```
Tc = 750 K, K(0) = 7.0 MJ/m3
Ms(0) = 1.10 MA/m
cell a = 0.385 nm, c = 0.371 nm
volume per Fe = 0.02750 nm3
moment per Fe site = 3.26 Bohr magnetons
K(0) per Fe = 1.201 meV
Jz = 193.9 meV, dJ = 2.403 meV
dJ/Jz = 1.24 percent
hard-direction ordering temperature = 740.7 K
anisotropy field at T=0: 12.73 T
K in MJ/m3, field in T, ratio = relaxed K / fixed-length K
T=300 K: x=6.312, m=0.8416, m^3=0.5960
  K two-ion=4.958, single-ion=4.200
  field two-ion=10.71, single-ion=9.07
  ratio=0.997
T=500 K: x=3.041, m=0.6757, m^3=0.3085
  K two-ion=3.196, single-ion=2.333
  field two-ion=8.60, single-ion=6.28
  ratio=0.990
T=700 K: x=1.051, m=0.3270, m^3=0.0350
  K two-ion=0.748, single-ion=0.467
  field two-ion=4.16, single-ion=2.59
  ratio=0.916
T=740 K: x=0.452, m=0.1485, m^3=0.0033
  K two-ion=0.154, single-ion=0.093
  field two-ion=1.89, single-ion=1.14
  ratio=0.539
Exponents d ln K / d ln m from free energies:
  two-ion, m near 0.95: 2.000
  single-ion, m near 0.95: 2.993
  single-ion, m near 0.10: 2.008
  single-ion K/(K0 m^2) at m=0.05: 0.6005
Neighbour correlations, simple cubic lattice, vanishing anisotropy:
  W, 6 neighbours = 1.5164; 26 neighbours = 1.1649
  low-T exponent, 6 neighbours = 2.341
  low-T exponent, 26 neighbours = 2.142
  harmonic exponent, 8^3 sites = 2.259
  Monte Carlo kT=0.1J: m=0.9772, K/K0=0.9492
    ln(K/K0)/ln m = 2.261
  Monte Carlo kT=0.6J: m=0.8473, K/K0=0.6863
    ln(K/K0)/ln m = 2.273
Neglected effects at 300 K, K in MJ/m3:
  K0 m^p, p of 6 neighbours: 4.675
  K0 m^p, p of 26 neighbours: 4.838
  quantum spin 1.5: m=0.9604, K0 m^2=6.457
  single-ion share 0.1: K=4.882
  film demagnetizing energy: 0.538
all assertions hold
```
